# Comment on the Box Width of an N-Layer Tight-Binding Film: a numerical check

```python
# Result under test: an open chain of N identical layers with nearest-neighbour
# hopping -t has wave numbers k_n = n*pi/((N+1)*a), those of a hard-wall box of
# width (N+1)*a. The parabolic box energy agrees only at small k*a, and altered
# end layers or penetrable barriers change the width.
# Symbols: N layers, a spacing (nm), t hopping (eV), n level number,
# theta = k*a, r = end-layer energy shift / t, s = node position in layers.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

pi = np.pi


def chain(onsite, hop, hop2=0.0):
    size = len(onsite)
    h = np.diag(np.array(onsite, dtype=float))
    h -= hop * (np.eye(size, k=1) + np.eye(size, k=-1))
    h -= hop2 * (np.eye(size, k=2) + np.eye(size, k=-2))
    return h


def node_position(r, theta):
    return np.arctan2(r * np.sin(theta), 1 + r * np.cos(theta)) / theta


# Rough model inputs
N, a, t = 6, 0.39, 0.25
t_weak, t_second, barrier = 0.03, 0.02, 2.0
hbar2_over_me = const.hbar**2 / const.m_e / const.e * 1e18  # eV nm^2
mass = hbar2_over_me / (2 * t * a**2)  # in electron masses

# Standing waves against diagonalization, several thicknesses
for size in (1, 2, 3, 6, 15):
    energy, vector = np.linalg.eigh(chain(np.zeros(size), t))
    n_all = np.arange(1, size + 1)
    assert np.allclose(energy, -2 * t * np.cos(n_all * pi / (size + 1)),
                       atol=1e-12)
    waves = np.sqrt(2 / (size + 1)) * np.sin(
        np.outer(n_all, n_all) * pi / (size + 1))
    assert np.allclose(np.abs(np.sum(waves * vector, axis=0)), 1, atol=1e-10)

# In-plane separation: slab built site by site, periodic in one direction
ring = 5
slab = np.zeros((N * ring, N * ring))
for layer in range(N):
    for x in range(ring):
        here = layer * ring + x
        neighbours = [layer * ring + (x + 1) % ring]
        if layer + 1 < N:
            neighbours.append((layer + 1) * ring + x)
        for other in neighbours:
            slab[here, other] -= t
            slab[other, here] -= t
levels_abs = np.linalg.eigvalsh(chain(np.zeros(N), t))
in_plane = -2 * t * np.cos(2 * pi * np.arange(ring) / ring)
assert np.allclose(np.linalg.eigvalsh(slab),
                   np.sort(np.add.outer(levels_abs, in_plane).ravel()),
                   atol=1e-11)

# Band-bottom mass from a numerical second derivative of the band
dk = 1e-3 / a
curvature = (-2 * t * np.cos(dk * a) * 2 + 4 * t) / dk**2
assert abs(hbar2_over_me / curvature / mass - 1) < 1e-5


def box_energy(n, width_layers):
    return t * (n * pi / width_layers)**2


# Continuum box energies: integrate the wave equation from wall to wall
for n in (1, 2, 3):
    e_box = box_energy(n, N + 1)
    path = solve_ivp(lambda x, y: [y[1], -e_box / t * y[0]], (0, N + 1),
                     [0.0, 1.0], rtol=1e-10, atol=1e-12)
    assert abs(path.y[0, -1]) < 1e-7
    assert np.sum(np.diff(np.sign(path.y[0, 1:-1])) != 0) == n - 1

levels = levels_abs + 2 * t
n_all = np.arange(1, N + 1)
theta_all = np.arccos(-levels_abs / (2 * t))
width_k = n_all * pi / theta_all
width_par = n_all * pi / np.sqrt(levels / t)
assert np.allclose(width_k, N + 1, atol=1e-10)
assert np.allclose(width_par,
                   n_all * pi / (2 * np.sin(n_all * pi / (2 * (N + 1)))))
assert np.all(np.abs(box_energy(n_all, N + 1) - levels)
              < np.abs(box_energy(n_all, N) - levels))


def parabolic_width(size):
    ground = np.linalg.eigvalsh(chain(np.zeros(size), t))[0] + 2 * t
    return pi / np.sqrt(ground / t)


assert abs((parabolic_width(200) - 201) * 201 - pi**2 / 24) < 1e-3

# Using N in the cosine law reproduces the film with one layer fewer
thinner = np.linalg.eigvalsh(chain(np.zeros(N - 1), t))[0] + 2 * t
wrong_cosine = 2 * t * (1 - np.cos(pi / N))
assert abs(thinner - wrong_cosine) < 1e-12

# Mass fitted to the ground level with the width N*a
mass_fit = hbar2_over_me * pi**2 / (2 * levels[0] * (N * a)**2)
assert abs(mass_fit / mass - (width_par[0] / N)**2) < 1e-10


def shifted_ends(size, r):
    site = np.zeros(size)
    site[0] = site[-1] = r * t
    return np.linalg.eigvalsh(chain(site, t))


assert np.allclose(shifted_ends(N, 1.0), -2 * t * np.cos(n_all * pi / N),
                   atol=1e-12)
end_widths = {}
for r in (-0.5, 0.5, 1.0, 3.0):
    theta = np.arccos(-shifted_ends(N, r)[0] / (2 * t))
    end_widths[r] = pi / theta
    assert abs(end_widths[r] - (N + 1 - 2 * node_position(r, theta))) < 1e-9


# Penetrable barrier made of explicit layers
def barrier_ground(count):
    side = np.full(count, barrier)
    site = np.concatenate([side, np.zeros(N), side])
    return np.linalg.eigvalsh(chain(site, t))[0]


e_bar = barrier_ground(20)
barrier_shift = abs(barrier_ground(40) - e_bar)
assert barrier_shift < 1e-10
theta_bar = np.arccos(-e_bar / (2 * t))
decay = np.exp(-np.arccosh((barrier - e_bar) / (2 * t)))
width_bar = pi / theta_bar
assert abs(width_bar - (N + 1 - 2 * node_position(-decay, theta_bar))) < 1e-9
assert width_bar > N + 1

# Second-neighbour hopping: width from the changed bulk dispersion
e_second = np.linalg.eigvalsh(chain(np.zeros(N), t, t_second))[0]
theta_second = brentq(lambda q: -2 * t * np.cos(q)
                      - 2 * t_second * np.cos(2 * q) - e_second, 1e-6, 1.5)
width_second = pi / theta_second
assert N + 1 < width_second < N + 1.5

# Uniform field, potential zero at mid-film
position = (n_all - (N + 1) / 2) * a
field_result = {}
for field in (0.1, 1.0):  # MV/cm; 1 MV/cm = 0.1 V/nm
    tilted = np.linalg.eigvalsh(chain(0.1 * field * position, t)) + 2 * t
    field_result[field] = (tilted[0] - levels[0],
                           tilted[1] - tilted[0] - levels[1] + levels[0])

# Weakly hopping orbital, scattering, temperature and filling
weak = np.linalg.eigvalsh(chain(np.zeros(N), t_weak))[0] + 2 * t_weak
mass_weak = hbar2_over_me / (2 * t_weak * a**2)
gap = levels[1] - levels[0]


def broadening(mobility):  # mobility in cm2/Vs along a light-mass axis, result hbar/tau in eV
    tau = mobility * 1e-4 * mass * const.m_e / const.e
    return const.hbar / tau / const.e


def filling_density(mesh):  # per cm2, both spins, one orbital, levels held fixed
    q = (np.arange(mesh) + 0.5) * pi / mesh
    band = np.add.outer(2 * t * (1 - np.cos(q)), 2 * t_weak * (1 - np.cos(q)))
    return 2 * np.mean(band < gap) / (a * 1e-7)**2


density = filling_density(1600)
density_shift = abs(density / filling_density(800) - 1)
assert density_shift < 5e-3

print(f"Layers N = {N}; spacing a = {a:.2f} nm; hopping t = {t:.2f} eV")
print(f"Band-bottom mass = {mass:.3f} electron masses")
print(f"Outer-plane distance (N-1)a = {(N-1)*a:.2f} nm")
print(f"Cell thickness Na = {N*a:.2f} nm")
print(f"Hard-wall width (N+1)a = {(N+1)*a:.2f} nm")
print("Energies above band bottom in meV; widths in layers")
print("n: ka(rad), film level, box N+1, box N, k-width, parabola width")
for i, n in enumerate(n_all):
    print(f"{n}: {theta_all[i]:.4f}, {1e3*levels[i]:.2f}, "
          f"{1e3*box_energy(n, N+1):.2f}, {1e3*box_energy(n, N):.2f}, "
          f"{width_k[i]:.4f}, {width_par[i]:.4f}")
for width in (N, N + 1):
    error = 100 * (box_energy(1, width) / levels[0] - 1)
    print(f"Ground-level error of parabolic box, width {width}: {error:.1f} %")
print(f"Cosine law with N in place of N+1: {1e3*wrong_cosine:.2f} meV")
print(f"True ground level of {N-1}-layer film: {1e3*thinner:.2f} meV")
print(f"Mass fitted with width Na: {mass_fit:.3f} electron masses")
print(f"Fitted mass / true mass = {mass_fit/mass:.3f}")
for size in (3, 6, 12, 24, 200):
    print(f"Parabola width minus N, ground level, N={size}: "
          f"{parabolic_width(size)-size:.4f} layers")
for r, width in end_widths.items():
    print(f"End shift {r:+.1f} t: ground-level width {width:.4f} layers")
print(f"Barrier {barrier:.1f} eV: amplitude ratio per layer {decay:.4f}")
print(f"Barrier: width {width_bar:.4f} layers = {width_bar*a:.3f} nm")
print(f"Barrier: ground level {1e3*(e_bar+2*t):.2f} meV")
print(f"Barrier layers 20 to 40: level shift {1e3*barrier_shift:.1e} meV")
print(f"Second-neighbour hopping {t_second:.2f} eV: "
      f"width {width_second:.4f} layers")
print(f"Second-neighbour hopping: ground level above its band bottom "
      f"{1e3*(e_second+2*t+2*t_second):.2f} meV")
for field, (shift, gap_change) in field_result.items():
    print(f"Field {field:.1f} MV/cm: ground shift {1e3*shift:.2f} meV, "
          f"1-2 gap change {1e3*gap_change:.2f} meV")
print(f"Weak orbital: t = {t_weak:.2f} eV, mass {mass_weak:.2f} "
      f"electron masses, ground level {1e3*weak:.2f} meV")
print(f"Gap between levels 1 and 2: {1e3*gap:.2f} meV")
for temperature, mobility in ((10, 1000), (300, 10)):
    thermal = const.k * temperature / const.e
    print(f"{temperature} K: kT = {1e3*thermal:.2f} meV; mobility {mobility} "
          f"cm2/Vs: hbar/tau = {1e3*broadening(mobility):.2f} meV")
print(f"Density where level 2 starts to fill (one orbital, cold): "
      f"{density:.2e} cm^-2")
print(f"Density change, mesh 800 to 1600: {100*density_shift:.3f} %")
print("checks complete")
```

It prints:

```
Layers N = 6; spacing a = 0.39 nm; hopping t = 0.25 eV
Band-bottom mass = 1.002 electron masses
Outer-plane distance (N-1)a = 1.95 nm
Cell thickness Na = 2.34 nm
Hard-wall width (N+1)a = 2.73 nm
Energies above band bottom in meV; widths in layers
n: ka(rad), film level, box N+1, box N, k-width, parabola width
1: 0.4488, 49.52, 50.36, 68.54, 7.0000, 7.0591
2: 0.8976, 188.26, 201.42, 274.16, 7.0000, 7.2406
3: 1.3464, 388.74, 453.20, 616.85, 7.0000, 7.5581
4: 1.7952, 611.26, 805.68, 1096.62, 7.0000, 8.0365
5: 2.2440, 811.74, 1258.88, 1713.47, 7.0000, 8.7173
6: 2.6928, 950.48, 1812.78, 2467.40, 7.0000, 9.6672
Ground-level error of parabolic box, width 6: 38.4 %
Ground-level error of parabolic box, width 7: 1.7 %
Cosine law with N in place of N+1: 66.99 meV
True ground level of 5-layer film: 66.99 meV
Mass fitted with width Na: 1.387 electron masses
Fitted mass / true mass = 1.384
Parabola width minus N, ground level, N=3: 1.1047 layers
Parabola width minus N, ground level, N=6: 1.0591 layers
Parabola width minus N, ground level, N=12: 1.0317 layers
Parabola width minus N, ground level, N=24: 1.0165 layers
Parabola width minus N, ground level, N=200: 1.0020 layers
End shift -0.5 t: ground-level width 8.7784 layers
End shift +0.5 t: ground-level width 6.3395 layers
End shift +1.0 t: ground-level width 6.0000 layers
End shift +3.0 t: ground-level width 5.4896 layers
Barrier 2.0 eV: amplitude ratio per layer 0.1030
Barrier: width 7.2199 layers = 2.816 nm
Barrier: ground level 46.59 meV
Barrier layers 20 to 40: level shift 1.6e-12 meV
Second-neighbour hopping 0.02 eV: width 7.1278 layers
Second-neighbour hopping: ground level above its band bottom 62.34 meV
Field 0.1 MV/cm: ground shift -0.17 meV, 1-2 gap change 0.21 meV
Field 1.0 MV/cm: ground shift -16.44 meV, 1-2 gap change 18.93 meV
Weak orbital: t = 0.03 eV, mass 8.35 electron masses, ground level 5.94 meV
Gap between levels 1 and 2: 138.74 meV
10 K: kT = 0.86 meV; mobility 1000 cm2/Vs: hbar/tau = 1.16 meV
300 K: kT = 25.85 meV; mobility 10 cm2/Vs: hbar/tau = 115.54 meV
Density where level 2 starts to fill (one orbital, cold): 2.28e+14 cm^-2
Density change, mesh 800 to 1600: 0.008 %
checks complete
```
